**Implicit-midpoint Gilbert dynamics: energy law and memory-layer example**

The program tests the law $e(m^1)-e(m^0)=-\alpha|m^1-m^0|^2/(\gamma\Delta t)$, where $m$ holds unit magnetization vectors, $e$ is energy per moment in tesla, $\alpha$ is the damping constant, $\gamma$ the gyromagnetic ratio and $\Delta t$ the time step. It asserts this law and constant vector length for random single spins at five steps from 0.1 to 10000 ps, and for a coupled five-cell chain. Further assertions cover agreement of roots from multiple starts below the uniqueness limit, the effect of an inexact root, the precession angle, quartic and changing-field energy balances, and second-order convergence. The largest single-spin energy-law error is $1.1\times10^{-14}$ T. For the model memory layer, the reversal time is 2702.6 ps with 1 ps steps, against 2701.5 ps from an independent integration. It grows to 6350.9 ps with 50 ps steps, although the energy still falls at every step. The output also sizes thermal tilt, quartic anisotropy and the exchange stiffness against non-uniform onset of reversal.

## Verification by program

```python
# Result under test: the implicit midpoint rule for the Gilbert equation
#   dm/dt = -gamma m x b(m) + alpha m x dm/dt,   b(m) = B - D m,
# with energy per moment e(m) = m.D m/2 - B.m (D symmetric, B static), keeps
# |m| = 1 and gives e(m1)-e(m0) = -alpha |m1-m0|^2/(gamma dt) for every dt.
# Symbols: m unit vectors of all cells in one array; D, B, e in tesla;
# dt in ps; gamma in rad/(ps T); u = (m0+m1)/2; h = gamma dt/2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import jnp_zeros

rng = np.random.default_rng(7)
gamma = sc.physical_constants['electron gyromag. ratio'][0] * 1e-12
ROW = np.array([0, 0, 1, 1, 2, 2])
COL = np.array([1, 2, 0, 2, 0, 1])
COMP = np.array([2, 1, 2, 0, 1, 0])
SIGN = np.array([-1., 1., 1., -1., -1., 1.])
INDEX = {}


def cross_matrix(v):
    """Block matrix S with S w = v x w, cell by cell."""
    n = v.size
    if n not in INDEX:
        off = 3 * np.repeat(np.arange(n // 3), 6)
        k = n // 3
        INDEX[n] = (np.tile(ROW, k) + off, np.tile(COL, k) + off,
                    np.tile(COMP, k) + off, np.tile(SIGN, k))
    r, c, comp, sign = INDEX[n]
    S = np.zeros((n, n))
    S[r, c] = sign * v[comp]
    return S


def energy(m, D, B):
    return 0.5 * m @ D @ m - B @ m


def residual(u, m0, h, alpha, D, B):
    g = h * (B - D @ u) + alpha * m0
    S = cross_matrix(u)
    return u - m0 + S @ g, g, S


def find_midpoint(m0, h, alpha, D, B, guess):
    """Newton iteration with backtracking; None if this start fails."""
    tol = 1e-14 * (1 + h * (np.linalg.norm(B) + np.linalg.norm(D)))
    eye = np.eye(m0.size)
    u = guess
    f, g, S = residual(u, m0, h, alpha, D, B)
    size = np.sqrt(f @ f)
    for _ in range(80):
        try:
            delta = np.linalg.solve(eye - cross_matrix(g) - h * S @ D, -f)
        except np.linalg.LinAlgError:
            return None
        if size < tol:
            return u + delta
        t = 1.0
        while True:
            trial = u + t * delta
            f, g, S = residual(trial, m0, h, alpha, D, B)
            new = np.sqrt(f @ f)
            if new < (1 - 1e-4 * t) * size:
                break
            t *= 0.5
            if t < 1e-5:
                return None
        u, size = trial, new
    return None


def random_units(cells):
    v = rng.normal(size=(cells, 3))
    return (v / np.linalg.norm(v, axis=1)[:, None]).ravel()


def random_start(cells):
    return random_units(cells) * np.repeat(rng.random(cells) ** (1 / 3), 3)


def step(m0, dt, alpha, D, B):
    h = gamma * dt / 2
    u = find_midpoint(m0, h, alpha, D, B, m0)
    if u is None:   # next start: the field frozen at its old value
        frozen = h * (B - D @ m0) + alpha * m0
        start = np.linalg.solve(np.eye(m0.size) - cross_matrix(frozen), m0)
        u = find_midpoint(m0, h, alpha, D, B, start)
    tries = 0
    while u is None and tries < 400:
        u = find_midpoint(m0, h, alpha, D, B, random_start(m0.size // 3))
        tries += 1
    assert u is not None, "no root found"
    return 2 * u - m0


def random_symmetric(n, scale):
    a = rng.normal(size=(n, n)) * scale
    return (a + a.T) / 2


def check_step(m0, dt, alpha, D, B):
    """Length and energy law for one step; returns both errors."""
    m1 = step(m0, dt, alpha, D, B)
    change = energy(m1, D, B) - energy(m0, D, B)
    move = (m1 - m0) @ (m1 - m0)
    length_error = np.max(np.abs(np.sum(m1.reshape(-1, 3)**2, axis=1) - 1))
    law_error = abs(change + alpha * move / (gamma * dt))
    tol = 1e-12 * (1 + gamma * dt) * (m0.size // 3)
    assert length_error < tol and law_error < tol
    assert change <= tol
    assert -change <= 4 * alpha * (m0.size // 3) / (gamma * dt) + tol
    return length_error, law_error


# Random single spins, five decades of step size
steps_tested = [0.1, 10.0, 100.0, 1000.0, 10000.0]
errors = []
for dt in steps_tested:
    for alpha in (0.0, 0.02, 1.0):
        for _ in range(4):
            errors.append(check_step(random_units(1), dt, alpha,
                                     random_symmetric(3, 0.3),
                                     rng.normal(size=3) * 0.3))
worst_length, worst_law = np.max(errors, axis=0)

# Coupled chain: exchange plus a general symmetric coupling
cells = 5
lap = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
lap[0, 0] = lap[-1, -1] = 1
D_chain = 0.5 * np.kron(lap, np.eye(3)) + random_symmetric(3 * cells, 0.1)
B_chain = rng.normal(size=3 * cells) * 0.2
dt_chain = 4 / (gamma * np.ptp(np.linalg.eigvalsh(D_chain)))
chain_errors = [check_step(random_units(cells), f * dt_chain, a, D_chain,
                           B_chain)
                for f in (0.1, 0.9, 2.0) for a in (0.0, 0.02)
                for _ in range(3)]

# One root below the uniqueness limit, whatever the start
for trial in range(20):
    n = 1 if trial < 15 else cells
    Dr = random_symmetric(3, 0.3) if n == 1 else D_chain
    Br = rng.normal(size=3 * n) * 0.5
    h = 0.95 * 2 / np.ptp(np.linalg.eigvalsh(Dr))
    m0 = random_units(n)
    a = rng.random()
    found = [find_midpoint(m0, h, a, Dr, Br, random_start(n))
             for _ in range(8)]
    found = [u for u in found if u is not None]
    assert len(found) >= 2
    assert max(np.linalg.norm(u - found[0]) for u in found) < 1e-9

# Example: rough values for a perpendicular CoFeB free layer
diameter, thickness = 30e-9, 1.5e-9
mu0_Ms, stiffness_A, temperature = 1.2, 15e-12, 300.0
alpha = 0.02
B_perp, B_inplane, B_applied = 0.300, 0.030, 0.500
D = np.diag([0.0, B_inplane, -B_perp])
B = np.array([0.0, 0.0, -B_applied])
Ms = mu0_Ms / sc.mu_0
moment = Ms * np.pi / 4 * diameter**2 * thickness
dt_unique = 4 / (gamma * np.ptp(np.diag(D)))


def tilted(deg):
    return np.array([np.sin(np.radians(deg)), 0.0, np.cos(np.radians(deg))])


tilt = 10.0
start = tilted(tilt)

# Several roots far above the limit, each conserving energy
m_multi, zero = np.array([0.6, 0.48, 0.64]), np.zeros(3)
dt_multi = 10000.0
roots = []
for _ in range(150):
    u = find_midpoint(m_multi, gamma * dt_multi / 2, 0.0, D, zero,
                      random_start(1))
    if u is not None and all(np.linalg.norm(u - w) > 1e-6 for w in roots):
        roots.append(u)
assert len(roots) >= 2
for u in roots:
    m1 = 2 * u - m_multi
    assert abs(energy(m1, D, zero) - energy(m_multi, D, zero)) < 1e-9
    assert abs(m1 @ m1 - 1) < 1e-9

# Inexact root: length and energy errors follow from the residual
h = gamma * 10.0 / 2
u = (start + step(start, 10.0, alpha, D, B)) / 2 + 1e-3 * rng.normal(size=3)
r = residual(u, start, h, alpha, D, B)[0]
w = u - start
q = h * (B - D @ u) - alpha * w
m1 = 2 * u - start
assert np.linalg.norm(r) > 1e-5
assert abs(m1 @ m1 - 1 - 4 * u @ r) < 1e-13
assert abs(energy(m1, D, B) - energy(start, D, B)
           + 2 / h * (alpha * w @ w + r @ q)) < 1e-13

# Precession angle of one step in a uniform field
m1 = step(np.array([1.0, 0, 0]), 10.0, 0.0, np.zeros((3, 3)), -B)
angle_num = np.arctan2(m1[1], m1[0])
angle_true = gamma * B_applied * 10.0
assert abs(angle_num - 2 * np.arctan(angle_true / 2)) < 1e-12

# Quartic anisotropy c mz^4/4 breaks conservation by a known amount
c4 = 0.020
B_side = np.array([0.4, 0.0, 0.0])
m1 = m_multi.copy()
for _ in range(60):
    uz = (m1[2] + m_multi[2]) / 2
    m1 = step(m_multi, 10.0, 0.0, D, B_side - np.array([0, 0, c4 * uz**3]))
quartic_change = (energy(m1, D, B_side) - energy(m_multi, D, B_side)
                  + c4 / 4 * (m1[2]**4 - m_multi[2]**4))
quartic_formula = c4 / 4 * (m1[2] + m_multi[2]) / 2 * (m1[2] - m_multi[2])**3
assert abs(quartic_change - quartic_formula) < 1e-12
assert abs(quartic_change) > 1e-7

# A field that changes during the step does work
B_new = B_side + np.array([0.05, -0.02, 0.03])
m1 = step(m_multi, 10.0, 0.0, D, (B_side + B_new) / 2)
work = energy(m1, D, B_new) - energy(m_multi, D, B_side)
assert abs(work + (m1 + m_multi) / 2 @ (B_new - B_side)) < 1e-12


def run(dt, count, damping):
    states = [start]
    for _ in range(count):
        states.append(step(states[-1], dt, damping, D, B))
    states = np.array(states)
    return states, np.array([energy(m, D, B) for m in states])


def explicit_rhs(t, m, damping, c=0.0):
    b = B - D @ m
    b[2] -= c * m[2]**3
    S = cross_matrix(m)
    p = S @ b
    return -gamma / (1 + damping**2) * (p + damping * (S @ p))


# Undamped runs, and classical fourth-order Runge-Kutta for contrast
# (its |m| shrinks slightly, which hides most of its energy error; rescaled
# to unit length, the final state is off by about 0.057 mT)
drift = {}
for dt, count in ((10.0, 1000), (100.0, 300), (1000.0, 200)):
    e = run(dt, count, 0.0)[1]
    drift[dt] = (count, np.max(np.abs(e - e[0])))
    assert drift[dt][1] < 1e-10
m = start.copy()
for _ in range(1000):
    k1 = explicit_rhs(0, m, 0.0)
    k2 = explicit_rhs(0, m + 5.0 * k1, 0.0)
    k3 = explicit_rhs(0, m + 5.0 * k2, 0.0)
    k4 = explicit_rhs(0, m + 10.0 * k3, 0.0)
    m = m + 10.0 / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
rk_drift = abs(energy(m, D, B) - energy(start, D, B))
assert rk_drift > 1e4 * drift[10.0][1]

# Second-order accuracy against an independent integrator
ref = solve_ivp(explicit_rhs, (0, 1000), start, method='DOP853',
                rtol=1e-11, atol=1e-13, args=(alpha,)).y[:, -1]
err4 = np.linalg.norm(run(4.0, 250, alpha)[0][-1] - ref)
err2 = np.linalg.norm(run(2.0, 500, alpha)[0][-1] - ref)
assert 3.8 < err4 / err2 < 4.2


def reference_time(deg, c=0.0):
    def equator(t, m, *args):
        return m[2]
    equator.terminal = True
    s = solve_ivp(explicit_rhs, (0, 20000), tilted(deg), method='DOP853',
                  rtol=1e-9, atol=1e-11, args=(alpha, c), events=equator)
    assert len(s.t_events[0]) == 1
    return s.t_events[0][0]


# Damped reversal
t_ref = reference_time(tilt)
reversal, rise = {}, {}
for dt, count in ((1.0, 8000), (10.0, 1000), (50.0, 800)):
    states, e = run(dt, count, alpha)
    rise[dt] = np.max(np.diff(e))
    assert rise[dt] < 1e-12
    below = np.flatnonzero(states[:, 2] < 0)
    assert below.size > 0
    i = below[0]
    z0, z1 = states[i - 1, 2], states[i, 2]
    reversal[dt] = dt * (i - 1 + z0 / (z0 - z1))
    if dt == 1.0:
        released, final_mz = e[0] - e[-1], states[-1, 2]
assert abs(reversal[1.0] / t_ref - 1) < 0.005
e_big = run(1000.0, 300, alpha)[1]
assert np.max(np.diff(e_big)) < 1e-11
loss_cap = 4 * alpha / (gamma * 1000.0)
assert np.max(-np.diff(e_big)) <= loss_cap + 1e-11
full_release = energy(start, D, B) - energy(np.array([0, 0, -1.0]), D, B)

# Neglected effects: thermal tilt in the zero-field well
kT = sc.k * temperature
theta = (np.arange(600) + 0.5) * np.pi / 1200
phi = (np.arange(120) + 0.5) * np.pi / 60
T, P = np.meshgrid(theta, phi, indexing='ij')
e_map = 0.5 * (B_inplane * (np.sin(T) * np.sin(P))**2
               - B_perp * np.cos(T)**2)
weight = np.sin(T) * np.exp(-moment * (e_map - e_map.min()) / kT)
thermal_tilt = np.degrees(np.sqrt(np.sum(weight * T**2) / np.sum(weight)))
barrier = moment * (energy(np.array([1.0, 0, 0]), D, zero)
                    - energy(np.array([0, 0, 1.0]), D, zero)) / kT

# Neglected effects: exchange field of the lowest non-uniform disk mode
n = 500
rad = (np.arange(n) + 0.5) / n
edge = np.arange(n + 1) / n
edge_out = edge[1:].copy()
edge_out[-1] = 0.0          # free outer rim
diag = (edge_out + edge[:-1]) / rad * n**2 + 1 / rad**2
offd = -edge[1:-1] / np.sqrt(rad[:-1] * rad[1:]) * n**2
lowest = eigh_tridiagonal(diag, offd, select='i', select_range=(0, 0))[0][0]
kappa = jnp_zeros(1, 1)[0]
assert abs(lowest / kappa**2 - 1) < 2e-3
B_exchange = 2 * stiffness_A * (kappa / (diameter / 2))**2 / Ms
eps_deg = 0.05
curvature = 2 * (energy(tilted(eps_deg), D, B)
                 - energy(tilted(0), D, B)) / np.radians(eps_deg)**2

print(f"gyromagnetic ratio: {gamma:.5f} rad/(ps T)")
print(f"largest length error |m|^2-1, single spins: {worst_length:.1e}")
print(f"largest energy-law error, single spins: {worst_law:.1e} T")
print(f"step range tested: {steps_tested[0]} to {steps_tested[-1]:.0f} ps")
print(f"largest energy-law error, {cells}-cell chain: "
      f"{max(x[1] for x in chain_errors):.1e} T")
print(f"diameter: {diameter*1e9:.0f} nm, thickness: {thickness*1e9:.1f} nm")
print(f"mu0 Ms: {mu0_Ms:.1f} T, damping alpha: {alpha}")
print(f"perpendicular anisotropy field: {B_perp*1e3:.0f} mT")
print(f"in-plane anisotropy field: {B_inplane*1e3:.0f} mT")
print(f"opposing applied field: {B_applied*1e3:.0f} mT")
print(f"starting tilt: {tilt:.0f} degrees")
print(f"energy for 1 mT times moment: {moment*1e-3/sc.e*1e3:.3f} meV")
print(f"uniqueness guaranteed below step: {dt_unique:.1f} ps")
print(f"distinct roots found, zero field, {dt_multi:.0f} ps: {len(roots)}")
print(f"true precession angle, 500 mT, 10 ps: {np.degrees(angle_true):.2f} deg")
print(f"midpoint precession angle: {np.degrees(angle_num):.2f} deg")
for dt, (count, d) in drift.items():
    print(f"undamped, {count} steps of {dt:.0f} ps, energy drift: "
          f"{d*1e3:.1e} mT")
print(f"Runge-Kutta 4, 1000 steps of 10 ps, drift, |m| not rescaled: {rk_drift*1e3:.2e} mT")
print(f"error ratio on halving the step (4 to 2 ps): {err4/err2:.3f}")
print(f"reference reversal time (mz=0): {t_ref:.1f} ps")
for dt, t in reversal.items():
    print(f"midpoint reversal time, step {dt:.0f} ps: {t:.1f} ps")
    print(f"  largest energy change of any step (signed): {rise[dt]*1e3:.1e} mT")
print(f"energy released in 8 ns, 1 ps steps: {released*1e3:.2f} mT")
print(f"  the same in eV: {released*moment/sc.e:.3f} eV")
print(f"mz after 8 ns: {final_mz:.5f}")
print(f"loss cap per step of 1000 ps: {loss_cap*1e3:.4f} mT")
print(f"energy released in 300 steps of 1000 ps: "
      f"{(e_big[0]-e_big[-1])*1e3:.3f} mT")
print(f"energy release for full reversal: {full_release*1e3:.2f} mT")
print(f"least number of 1000 ps steps for it: "
      f"{int(np.ceil(full_release/loss_cap))}")
print(f"quartic field coefficient (rough): {c4*1e3:.0f} mT")
print(f"quartic energy error of one 10 ps step: {quartic_change*1e3:.5f} mT")
print(f"reversal time with quartic term: {reference_time(tilt, c4):.1f} ps")
print(f"thermal energy at {temperature:.0f} K over moment: "
      f"{kT/moment*1e3:.2f} mT")
print(f"zero-field barrier over thermal energy: {barrier:.1f}")
print(f"rms thermal tilt, zero field: {thermal_tilt:.1f} degrees")
print(f"reversal time from 5 degrees: {reference_time(5.0):.1f} ps")
print(f"reversal time from 20 degrees: {reference_time(20.0):.1f} ps")
print(f"exchange stiffness (rough): {stiffness_A*1e12:.0f} pJ/m")
print(f"uniform-mode stiffness at start: {curvature*1e3:.1f} mT")
print(f"exchange field, lowest non-uniform mode: {B_exchange*1e3:.1f} mT")
print(f"non-uniform-mode stiffness: {(curvature+B_exchange)*1e3:.1f} mT")
print("checks complete")
```

Running it gives:

```
gyromagnetic ratio: 0.17609 rad/(ps T)
largest length error |m|^2-1, single spins: 3.8e-14
largest energy-law error, single spins: 1.1e-14 T
step range tested: 0.1 to 10000 ps
largest energy-law error, 5-cell chain: 1.8e-15 T
diameter: 30 nm, thickness: 1.5 nm
mu0 Ms: 1.2 T, damping alpha: 0.02
perpendicular anisotropy field: 300 mT
in-plane anisotropy field: 30 mT
opposing applied field: 500 mT
starting tilt: 10 degrees
energy for 1 mT times moment: 6.320 meV
uniqueness guaranteed below step: 68.8 ps
distinct roots found, zero field, 10000 ps: 5
true precession angle, 500 mT, 10 ps: 50.44 deg
midpoint precession angle: 47.52 deg
undamped, 1000 steps of 10 ps, energy drift: 3.9e-13 mT
undamped, 300 steps of 100 ps, energy drift: 2.2e-13 mT
undamped, 200 steps of 1000 ps, energy drift: 2.2e-13 mT
Runge-Kutta 4, 1000 steps of 10 ps, drift, |m| not rescaled: 5.01e-03 mT
error ratio on halving the step (4 to 2 ps): 3.981
reference reversal time (mz=0): 2701.5 ps
midpoint reversal time, step 1 ps: 2702.6 ps
  largest energy change of any step (signed): -1.2e-12 mT
midpoint reversal time, step 10 ps: 2835.9 ps
  largest energy change of any step (signed): -1.4e-10 mT
midpoint reversal time, step 50 ps: 6350.9 ps
  largest energy change of any step (signed): -1.9e-05 mT
energy released in 8 ns, 1 ps steps: 996.93 mT
  the same in eV: 6.300 eV
mz after 8 ns: -1.00000
loss cap per step of 1000 ps: 0.4543 mT
energy released in 300 steps of 1000 ps: 9.483 mT
energy release for full reversal: 996.93 mT
least number of 1000 ps steps for it: 2195
quartic field coefficient (rough): 20 mT
quartic energy error of one 10 ps step: 0.04694 mT
reversal time with quartic term: 2562.1 ps
thermal energy at 300 K over moment: 4.09 mT
zero-field barrier over thermal energy: 36.7
rms thermal tilt, zero field: 9.4 degrees
reversal time from 5 degrees: 3751.2 ps
reversal time from 20 degrees: 1692.1 ps
exchange stiffness (rough): 15 pJ/m
uniform-mode stiffness at start: -200.0 mT
exchange field, lowest non-uniform mode: 473.3 mT
non-uniform-mode stiffness: 273.3 mT
checks complete
```
